# Spin-orbit coupling in a p shell and germanium's valence splitting: a numerical check

```python
"""
Result under test: for H = lam * L.S in a p shell (L, S dimensionless,
S = sigma/2) the levels are +lam/2 (four states) and -lam (two states),
so the splitting is Delta = 3*lam/2 and lam = 2*Delta/3.
For germanium's valence splitting Delta = 0.29 eV, lam = 0.193 eV.
Symbols: lam    spin-orbit energy of the p orbitals (eV)
         Delta  valence splitting at zero wavevector (eV)
         t      strain energy separating p_z from p_x, p_y (eV)
         w      weight of non-p orbitals in the valence top
All energies are in eV unless a label says otherwise.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as charge
from scipy.optimize import brentq

# Angular momentum matrices from the differential operator -i r x grad
coords = sp.symbols("x y z", real=True)


def angular_momentum(axis):
    a, b = (axis + 1) % 3, (axis + 2) % 3
    matrix = np.zeros((3, 3), complex)
    for col, orbital in enumerate(coords):
        image = -sp.I * (coords[a] * sp.diff(orbital, coords[b])
                         - coords[b] * sp.diff(orbital, coords[a]))
        for row in range(3):
            matrix[row, col] = complex(sp.diff(image, coords[row]))
    return matrix


L = [angular_momentum(axis) for axis in range(3)]
S = [np.array([[0, 1], [1, 0]], complex) / 2,
     np.array([[0, -1j], [1j, 0]], complex) / 2,
     np.array([[1, 0], [0, -1]], complex) / 2]
LS = sum(np.kron(L[n], S[n]) for n in range(3))

levi_civita = np.array([[[float(sp.LeviCivita(k, i, j)) for j in range(3)]
                         for i in range(3)] for k in range(3)])
assert np.allclose(np.array(L), -1j * levi_civita)
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])

# Six levels and their total angular momentum
levels, states = np.linalg.eigh(LS)
assert np.allclose(levels, [-1, -1, 0.5, 0.5, 0.5, 0.5])
J = [np.kron(L[n], np.eye(2)) + np.kron(np.eye(3), S[n]) for n in range(3)]
J2 = sum(component @ component for component in J)
j2_values = np.real(np.diag(states.conj().T @ J2 @ states))
assert np.allclose(j2_values, [0.75] * 2 + [3.75] * 4)

# Blocks: (x up, y up, z down) and (x down, y down, z up)
first, second = [0, 2, 5], [1, 3, 4]
assert np.allclose(LS[np.ix_(first, second)], 0)
A = 2 * LS[np.ix_(first, first)]
assert np.allclose(A, [[0, -1j, 1], [1j, 0, -1j], [1, 1j, 0]])
polynomial = np.real(np.poly(A))
assert np.allclose(polynomial, [1, 0, -3, 2])
assert np.allclose(np.linalg.eigvalsh(LS[np.ix_(second, second)]),
                   [-1, 0.5, 0.5])
split_off = np.array([1, -1j, -1]) / np.sqrt(3)
assert np.allclose(A @ split_off, -2 * split_off)

# Two-atom diamond crystal at zero wavevector, s and p orbitals
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bonds = bonds / np.sqrt(3)


def bond_sum(v_ss, v_sp, v_sigma, v_pi):
    hop = np.zeros((4, 4))
    for d in bonds:
        hop[0, 0] += v_ss
        hop[0, 1:] += v_sp * d
        hop[1:, 0] -= v_sp * d
        hop[1:, 1:] += (v_sigma - v_pi) * np.outer(d, d) + v_pi * np.eye(3)
    return hop


def crystal_levels(lam, e_s, hopping):
    hop = bond_sum(*hopping)
    onsite = np.diag([e_s, 0, 0, 0])
    orbital = np.block([[onsite, hop], [hop.T, onsite]])
    spin_orbit = np.zeros((8, 8), complex)
    spin_orbit[2:, 2:] = lam * LS
    return np.linalg.eigvalsh(np.kron(orbital, np.eye(2))
                              + np.kron(np.eye(2), spin_orbit))


def crystal_splitting(lam, e_s, hopping):
    # Eight electrons fill levels 0..7; split-off pair is levels 2 and 3
    e = crystal_levels(lam, e_s, hopping)
    assert np.ptp(e[4:8]) < 1e-10 and np.ptp(e[2:4]) < 1e-10
    return e[7] - e[3]


Delta = 0.29
lam = 2 * Delta / 3
e_s = -7.0
hopping = (-1.7, 2.0, 2.8, -0.8)
hop = bond_sum(*hopping)
T = 4 * (hopping[2] + 2 * hopping[3]) / 3
assert np.allclose(hop[0, 1:], 0) and np.allclose(hop[1:, 0], 0)
assert np.allclose(hop[1:, 1:], T * np.eye(3))
bare = crystal_levels(0.0, e_s, hopping)
assert np.allclose(bare[2:8], -T)
lam_roots = []
for site, hops in [(e_s, hopping), (-8.0, (-1.6, 2.4, 3.4, -0.7))]:
    lam_roots.append(brentq(
        lambda trial: crystal_splitting(trial, site, hops) - Delta,
        0.01, 0.5, xtol=1e-13))
assert np.allclose(lam_roots, lam, atol=1e-10)

# Pauli-matrix convention: coefficient multiplying L.sigma
sigma_levels = np.linalg.eigvalsh(2 * LS)
lam_sigma = Delta / (sigma_levels[-1] - sigma_levels[0])
assert np.isclose(lam_sigma, Delta / 3)

# Rounding of the two-figure input
half_digit = 0.005
lam_low, lam_high = [2 * (Delta + s * half_digit) / 3 for s in (-1, 1)]

# Admixture of a second shell without spin-orbit coupling of its own
w = 0.10
shell_gap = 10.0
coupling = 0.5 * shell_gap * np.tan(2 * np.arcsin(np.sqrt(w)))
two_shell = np.array([[0, coupling], [coupling, shell_gap]])
lower_state = np.linalg.eigh(two_shell)[1][:, 0]
assert np.isclose(lower_state[1] ** 2, w)
lam_mixed = lam / (1 - w)
mixed = np.linalg.eigvalsh(np.kron(two_shell, np.eye(6))
                           + np.kron(np.diag([1, 0]), lam_mixed * LS))
mixed_splitting = mixed[5] - mixed[0]
# Tolerance: second-order coupling to the upper shell, below 0.0005 eV
assert abs(mixed_splitting - Delta) < 5e-4

# Biaxial tension of a (001) film, rough germanium-like constants
strain = 0.002
b_shear = -2.5
elastic_ratio = 0.37
strain_zz = -2 * elastic_ratio * strain
t = 3 * b_shear * (strain - strain_zz)
tetragonal = np.kron(L[2] @ L[2] - 2 * np.eye(3) / 3, np.eye(2))
strained = np.linalg.eigvalsh(lam * LS + t * tetragonal)
top_to_split_off = strained[5] - strained[0]
assert np.isclose(top_to_split_off,
                  np.sqrt(t ** 2 - t * lam + 9 * lam ** 2 / 4))
top_pair_gap = strained[5] - strained[3]
lam_apparent = 2 * top_to_split_off / 3
# Weak-strain limit: top quartet splits by 2|t|/3
weak = np.linalg.eigvalsh(lam * LS + 1e-4 * t * tetragonal)
assert np.isclose((weak[5] - weak[3]) / (1e-4 * abs(t)), 2 / 3, rtol=1e-3)

# Thermal occupation of a split-off hole state relative to the top
temperature = 300.0
kT = k_boltzmann * temperature / charge
boltzmann = np.exp(-Delta / kT)

print("Levels of L.S (units of lam):", np.round(levels, 6))
print("J^2 of these levels:", np.round(j2_values, 6))
print("Characteristic polynomial of A:", np.round(polynomial, 6))
print("Split-off weight per orbital:",
      np.round(np.abs(split_off) ** 2, 4))
print(f"Input splitting Delta = {Delta:.2f} eV")
print(f"Spin-orbit energy lam = {lam:.4f} eV")
print(f"Upper level +lam/2 = {levels[-1] * lam:.4f} eV")
print(f"Lower level -lam = {levels[0] * lam:.4f} eV")
print(f"Coefficient of L.sigma = {lam_sigma:.4f} eV")
print("Crystal: s energy relative to p =", e_s, "eV")
print("Crystal: V_ss, V_sp, V_ppsigma, V_pppi =", hopping, "eV")
print(f"Crystal: p-p bond sum T = {T:.3f} eV")
print(f"Crystal: valence top without spin-orbit = {bare[7]:.3f} eV")
print(f"Crystal: lam by root search, set 1 = {lam_roots[0]:.4f} eV")
print(f"Crystal: lam by root search, set 2 = {lam_roots[1]:.4f} eV")
print(f"Rounding: half last digit of Delta = {half_digit:.3f} eV")
print(f"Rounding: lam from {lam_low:.4f} to {lam_high:.4f} eV")
print(f"Admixture: non-p weight w = {w:.2f}")
print(f"Admixture: required p-orbital lam = {lam_mixed:.4f} eV")
print(f"Admixture: two-shell splitting = {mixed_splitting:.4f} eV")
print(f"Strain: in-plane = {100 * strain:.2f} %")
print(f"Strain: out-of-plane = {100 * strain_zz:.3f} %")
print(f"Strain: deformation potential b = {b_shear:.1f} eV")
print(f"Strain: elastic ratio C12/C11 = {elastic_ratio:.2f}")
print(f"Strain: t = {t:.4f} eV")
print(f"Strain: splitting of top four states = {top_pair_gap:.4f} eV")
print(f"Strain: top to split-off gap = {top_to_split_off:.4f} eV")
print(f"Strain: apparent lam from that gap = {lam_apparent:.4f} eV")
print(f"Temperature = {temperature:.0f} K")
print(f"Thermal energy = {kT:.5f} eV")
print(f"Boltzmann factor exp(-Delta/kT) = {boltzmann:.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
Levels of L.S (units of lam): [-1.  -1.   0.5  0.5  0.5  0.5]
J^2 of these levels: [0.75 0.75 3.75 3.75 3.75 3.75]
Characteristic polynomial of A: [ 1. -0. -3.  2.]
Split-off weight per orbital: [0.3333 0.3333 0.3333]
Input splitting Delta = 0.29 eV
Spin-orbit energy lam = 0.1933 eV
Upper level +lam/2 = 0.0967 eV
Lower level -lam = -0.1933 eV
Coefficient of L.sigma = 0.0967 eV
Crystal: s energy relative to p = -7.0 eV
Crystal: V_ss, V_sp, V_ppsigma, V_pppi = (-1.7, 2.0, 2.8, -0.8) eV
Crystal: p-p bond sum T = 1.600 eV
Crystal: valence top without spin-orbit = -1.600 eV
Crystal: lam by root search, set 1 = 0.1933 eV
Crystal: lam by root search, set 2 = 0.1933 eV
Rounding: half last digit of Delta = 0.005 eV
Rounding: lam from 0.1900 to 0.1967 eV
Admixture: non-p weight w = 0.10
Admixture: required p-orbital lam = 0.2148 eV
Admixture: two-shell splitting = 0.2902 eV
Strain: in-plane = 0.20 %
Strain: out-of-plane = -0.148 %
Strain: deformation potential b = -2.5 eV
Strain: elastic ratio C12/C11 = 0.37
Strain: t = -0.0261 eV
Strain: splitting of top four states = 0.0179 eV
Strain: top to split-off gap = 0.2997 eV
Strain: apparent lam from that gap = 0.1998 eV
Temperature = 300 K
Thermal energy = 0.02585 eV
Boltzmann factor exp(-Delta/kT) = 1.34e-05
ALL CHECKS PASSED
```
